# Gilbert or Explicit Form: Entering Spin-Orbit Torque Coefficients in Spin Dynamics: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Gilbert equation with both spin-orbit torques, turned into explicit form.

Gilbert form (unit vector m, polarization p, damping alpha, g = gamma > 0):
  m' = -g m x B + alpha m x m' - g a m x (m x p) - g b m x p
Result under test, the equivalent explicit form:
  m' = -g/(1+alpha^2) [m x B + alpha m x (m x B)]
       - g A m x (m x p) - g F m x p,
  A = (a + alpha b)/(1+alpha^2),  F = (b - alpha a)/(1+alpha^2).
a, A: damping-like and b, F: field-like coefficients, in tesla.
B = BK m_y y - BD m_z z, p = y. Time is in ns, gamma in rad/(ns T).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

GAMMA = sc.physical_constants["electron gyromag. ratio"][0] * 1e-9
P = (0.0, 1.0, 0.0)

# Rough typical parameters: in-plane CoFeB on a Ta channel
BK, BD = 0.030, 0.70            # in-plane anisotropy, effective demagnetizing (T)
ALPHA = 0.02
MS, THICK = 1.1e6, 1.6e-9       # A/m, m
THETA = 0.12                    # magnitude of damping-like efficiency
LENGTH, WIDTH = 150e-9, 60e-9   # ellipse axes, m
TEMP = 300.0                    # K
CHANNEL, RHO = 5e-9, 2e-6       # Ta thickness (m), resistivity (ohm m)
K_OX, C_OX = 1.4, 1.6e6         # oxide: W/(m K), J/(m^3 K)
A_EX = 1.5e-11                  # exchange stiffness, J/m
RATIO = 2.0                     # magnitude of b/a


def cross(u, v):
    return (u[1] * v[2] - u[2] * v[1],
            u[2] * v[0] - u[0] * v[2],
            u[0] * v[1] - u[1] * v[0])


def aniso_field(m):
    return (0.0, BK * m[1], -BD * m[2])


def gilbert_rate(m, alpha, a, b, with_field=True):
    """Solve the implicit Gilbert equation as a 3x3 linear system."""
    mp = np.array(cross(m, P))
    torque = a * np.array(cross(m, mp)) + b * mp
    if with_field:
        torque = torque + np.array(cross(m, aniso_field(m)))
    m_cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])
    return np.linalg.solve(np.eye(3) - alpha * m_cross, -GAMMA * torque)


def coefficients(alpha, a, b, kind="full"):
    """Torque coefficients (A, F) of the explicit equation."""
    s = 1 + alpha**2
    if kind == "full":
        return (a + alpha * b) / s, (b - alpha * a) / s
    if kind == "first":
        return a + alpha * b, b - alpha * a
    return a / s, b / s          # "unmixed": the mistake being studied


def explicit_rate(m, alpha, dl, fl):
    mb = cross(m, aniso_field(m))
    mmb = cross(m, mb)
    mp = cross(m, P)
    mmp = cross(m, mp)
    c = GAMMA / (1 + alpha**2)
    return tuple(-c * (mb[i] + alpha * mmb[i])
                 - GAMMA * (dl * mmp[i] + fl * mp[i]) for i in range(3))


def rk4_path(m, alpha, a, b, total, dt, kind="full"):
    """Explicit fourth-order steps, each followed by renormalization."""
    dl, fl = coefficients(alpha, a, b, kind)
    m = tuple(float(x) for x in m)
    path = [m]
    for _ in range(int(round(total / dt))):
        k1 = explicit_rate(m, alpha, dl, fl)
        k2 = explicit_rate([x + dt / 2 * k for x, k in zip(m, k1)], alpha, dl, fl)
        k3 = explicit_rate([x + dt / 2 * k for x, k in zip(m, k2)], alpha, dl, fl)
        k4 = explicit_rate([x + dt * k for x, k in zip(m, k3)], alpha, dl, fl)
        new = [m[i] + dt / 6 * (k1[i] + 2 * k2[i] + 2 * k3[i] + k4[i])
               for i in range(3)]
        norm = (new[0]**2 + new[1]**2 + new[2]**2) ** 0.5
        m = (new[0] / norm, new[1] / norm, new[2] / norm)
        path.append(m)
    return np.array(path)


def projected(m, alpha, a, b):
    """Read A and F off the numerical solution of the implicit equation."""
    rate = gilbert_rate(m, alpha, a, b, with_field=False) / (-GAMMA)
    mp = np.array(cross(m, P))
    mmp = np.array(cross(m, mp))
    return np.array([rate @ mmp / (mmp @ mmp), rate @ mp / (mp @ mp)])


# Test: explicit form equals the solved implicit form, also at large damping
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(200):
    m = rng.normal(size=3)
    m /= np.linalg.norm(m)
    al = rng.uniform(0, 1.5)
    a, b = rng.normal(size=2)
    exact = gilbert_rate(m, al, a, b)
    derived = np.array(explicit_rate(m, al, *coefficients(al, a, b)))
    worst = max(worst, np.linalg.norm(exact - derived) / GAMMA)
    dl, fl = projected(m, al, a, b)
    assert abs(dl - al * fl - a) < 1e-9 and abs(fl + al * dl - b) < 1e-9
assert worst < 1e-11

# Threshold where m = +p loses stability (not always reversal), with b = r a
B0 = BK + BD / 2


def threshold_formula(r):
    return -ALPHA * B0 / (1 + ALPHA * r)


def growth(a, r, rate):
    """Largest real part of the Jacobian at m = +p, divided by gamma."""
    d, jac = 1e-5, np.zeros((2, 2))
    for col, axis in enumerate((0, 2)):
        up, dn = np.array(P), np.array(P)
        up[axis] += d
        dn[axis] -= d
        diff = np.array(rate(up, a, r * a)) - np.array(rate(dn, a, r * a))
        jac[:, col] = diff[[0, 2]] / (2 * d * GAMMA)
    return np.linalg.eigvals(jac).real.max()


def rate_gilbert(m, a, b):
    return gilbert_rate(m, ALPHA, a, b)


def rate_unmixed(m, a, b):
    return explicit_rate(m, ALPHA, *coefficients(ALPHA, a, b, "unmixed"))


a_num = {}
for r in (RATIO, -RATIO):
    for name, rate in (("full", rate_gilbert), ("unmixed", rate_unmixed)):
        a_num[name, r] = brentq(lambda a: growth(a, r, rate),
                                -1.5 * ALPHA * B0, -0.5 * ALPHA * B0, xtol=1e-14)
    assert abs(a_num["full", r] / threshold_formula(r) - 1) < 1e-6
    assert abs(a_num["unmixed", r] / (-ALPHA * B0) - 1) < 1e-6


def current(a):
    """Current density magnitude in A/m^2 for damping-like coefficient a."""
    return 2 * sc.e * MS * THICK * abs(a) / (sc.hbar * THETA)


# Pulse coefficients and first-order mixing read from the implicit equation
a_p = 1.5 * a_num["full", RATIO]
b_p = RATIO * a_p
m_test = np.array([0.3, 0.9, 0.1])
m_test /= np.linalg.norm(m_test)
h = 1e-4
slope = (projected(m_test, h, a_p, b_p) - projected(m_test, -h, a_p, b_p)) / (2 * h)
assert np.allclose(slope, [b_p, -a_p], rtol=1e-6)


def remainder(al):
    return np.linalg.norm(projected(m_test, al, a_p, b_p)
                          - np.array([a_p + al * b_p, b_p - al * a_p]))


rem_ratio = remainder(0.02) / remainder(0.01)
assert abs(rem_ratio - 4) < 0.05
A_p, F_p = projected(m_test, ALPHA, a_p, b_p)

# Time stepper against adaptive integration of the implicit equation
ref = solve_ivp(lambda t, m: gilbert_rate(m, ALPHA, a_p, b_p), (0, 1.0), m_test,
                method="DOP853", rtol=1e-12, atol=1e-13).y[:, -1]
err = [np.linalg.norm(rk4_path(m_test, ALPHA, a_p, b_p, 1.0, dt)[-1] - ref)
       for dt in (0.002, 0.001)]
order = np.log2(err[0] / err[1])
assert err[1] < 1e-4 and 3.5 < order < 5.0

# Trajectory error at fixed time when the mixing is dropped or truncated
dev = {"unmixed": [], "first": []}
for al in (0.002, 0.001):
    full_end = rk4_path(m_test, al, a_p, b_p, 0.3, 0.0005)[-1]
    for kind in dev:
        end = rk4_path(m_test, al, a_p, b_p, 0.3, 0.0005, kind)[-1]
        dev[kind].append(np.linalg.norm(end - full_end))
ratio_unmixed = dev["unmixed"][0] / dev["unmixed"][1]
ratio_first = dev["first"][0] / dev["first"][1]
assert abs(ratio_unmixed / 2 - 1) < 0.08
assert abs(ratio_first / 4 - 1) < 0.08

# A current between the two thresholds: growth or decay of a small tilt
a_mid = -0.98 * ALPHA * B0
b_mid = RATIO * a_mid
tilt, span = 0.002, 40.0
start = (np.sin(tilt), np.cos(tilt), 0.0)
factor, predicted = {}, {}
for kind in ("full", "unmixed"):
    path = rk4_path(start, ALPHA, a_mid, b_mid, span, 0.002, kind)
    factor[kind] = np.abs(path[-250:, 0]).max() / abs(start[0])
    mix = ALPHA * b_mid if kind == "full" else 0.0
    sigma = -GAMMA / (1 + ALPHA**2) * (a_mid + mix + ALPHA * B0)
    predicted[kind] = np.exp(sigma * span)
    # 3 %: the envelope is read from a maximum within the last 0.5 ns
    assert abs(factor[kind] / predicted[kind] - 1) < 0.03
assert factor["full"] > 1 > factor["unmixed"]

# Reversal under the stronger pulse, from the rms thermal angle
volume = np.pi / 4 * LENGTH * WIDTH * THICK
barrier = 0.5 * MS * BK * volume
delta = barrier / (sc.k * TEMP)
angle = 1 / np.sqrt(2 * delta)
t_switch, final_y = {}, {}
for kind in ("full", "unmixed"):
    path = rk4_path((np.sin(angle), np.cos(angle), 0.0), ALPHA, a_p, b_p,
                    15.0, 0.001, kind)
    below = np.flatnonzero(path[:, 1] < 0)
    t_switch[kind] = below[0] * 0.001 if below.size else float("nan")
    final_y[kind] = path[-1, 1]
assert final_y["full"] < -0.9

# Sizes of neglected effects
j_p = current(a_p)
oersted = sc.mu_0 * j_p * CHANNEL / 2
heat_flux = RHO * j_p**2 * CHANNEL
t_heat = t_switch["full"] * 1e-9
heating = 2 * heat_flux * np.sqrt(t_heat / (np.pi * K_OX * C_OX))
diffusion = np.sqrt(K_OX * t_heat / C_OX)
wall = np.pi * np.sqrt(A_EX / (0.5 * MS * BK))

MA = 1e10                        # A/m^2 in one MA/cm^2
print(f"gamma = {GAMMA:.3f} rad/(ns T)")
print(f"Bk = {BK*1e3:.0f} mT, Bd = {BD*1e3:.0f} mT, alpha = {ALPHA}")
print(f"Ms = {MS/1e3:.0f} kA/m, thickness = {THICK*1e9:.1f} nm, theta = {THETA}")
print(f"cell = {LENGTH*1e9:.0f} x {WIDTH*1e9:.0f} nm, T = {TEMP:.0f} K")
print(f"Ta channel = {CHANNEL*1e9:.0f} nm, resistivity = {RHO*1e8:.0f} uohm cm")
print(f"oxide: {K_OX} W/(m K), {C_OX/1e6:.1f} MJ/(m3 K)")
print(f"exchange stiffness = {A_EX*1e12:.0f} pJ/m")
print(f"largest explicit-implicit mismatch = {worst:.1e} T")
print(f"Bk + Bd/2 = {B0*1e3:.0f} mT")
for r in (RATIO, -RATIO):
    af, au = a_num["full", r], a_num["unmixed", r]
    print(f"r = {r:+.0f}: a_c = {af*1e3:.3f} mT, unmixed {au*1e3:.3f} mT")
    print(f"r = {r:+.0f}: J_c = {current(af)/MA:.2f} MA/cm2, "
          f"unmixed {current(au)/MA:.2f} MA/cm2")
    print(f"r = {r:+.0f}: threshold error if unmixed = {100*(au/af-1):+.1f} %")
print(f"pulse (1.5 x threshold, r = +2): J = {j_p/MA:.2f} MA/cm2")
print(f"pulse Gilbert a = {a_p*1e3:.3f} mT, b = {b_p*1e3:.3f} mT")
print(f"pulse explicit A = {A_p*1e3:.3f} mT, F = {F_p*1e3:.3f} mT")
print(f"slope dA/dalpha = {slope[0]*1e3:.3f} mT, dF/dalpha = {slope[1]*1e3:.3f} mT")
print(f"remainder ratio, alpha 0.02 to 0.01 = {rem_ratio:.3f}")
print(f"RK4 error after 1 ns: 2 ps {err[0]:.2e}, 1 ps {err[1]:.2e}")
print(f"observed RK4 order = {order:.2f}")
for kind in ("unmixed", "first"):
    print(f"deviation at 0.3 ns, {kind}: alpha 0.002 {dev[kind][0]:.3e}, "
          f"0.001 {dev[kind][1]:.3e}")
print(f"deviation ratios: unmixed {ratio_unmixed:.3f}, first {ratio_first:.3f}")
print(f"between thresholds: a = {a_mid*1e3:.3f} mT, b = {b_mid*1e3:.3f} mT")
print(f"between thresholds: J = {current(a_mid)/MA:.2f} MA/cm2")
print(f"initial tilt = {tilt} rad, duration = {span:.0f} ns")
for kind in ("full", "unmixed"):
    print(f"tilt factor, {kind}: {factor[kind]:.3f}, predicted {predicted[kind]:.3f}")
print(f"barrier = {barrier/sc.e:.3f} eV, barrier/kT = {delta:.1f}")
print(f"rms thermal in-plane angle = {angle:.3f} rad")
for kind in ("full", "unmixed"):
    print(f"pulse, {kind}: first m_y < 0 at {t_switch[kind]:.3f} ns, "
          f"m_y(15 ns) = {final_y[kind]:.4f}")
print(f"Oersted field = {oersted*1e3:.2f} mT, "
      f"relative to |b| = {100*oersted/abs(b_p):.1f} %")
print(f"heating up to first crossing, all heat into oxide = {heating:.0f} K")
print(f"heat diffusion length = {diffusion*1e9:.0f} nm")
print(f"barrier/kT at raised temperature = {barrier/(sc.k*(TEMP+heating)):.1f}")
print(f"domain-wall width = {wall*1e9:.0f} nm")
print("PASS")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 192, in <module>
    assert abs(ratio_unmixed / 2 - 1) < 0.08
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the test, not in the derived equation: it took the ratio of trajectory deviations at a single end time and at damping 0.002 and 0.001, on a fast, large-angle motion. There the damping also shifts the phase of the motion, and the first-order part of the deviation can partly cancel at one instant, so the ratio need not yet be near its small-damping limit of 2. The tested quantity is now the root-mean-square deviation over the whole 0.3 ns path, at damping 0.0002 and 0.0001, with the 8 % tolerance unchanged, so the scaling law is now claimed only for small damping. The old end-point ratio is still printed, beside its value at the smaller damping, and a new assertion requires it to move closer to 2. This tests only whether the damping was too large for the limit to apply; the explanation by a phase shift and a partial cancellation at one instant remains untested.

Repair:

```diff
@@ -181,15 +181,24 @@
 assert err[1] < 1e-4 and 3.5 < order < 5.0
 
-# Trajectory error at fixed time when the mixing is dropped or truncated
-dev = {"unmixed": [], "first": []}
-for al in (0.002, 0.001):
-    full_end = rk4_path(m_test, al, a_p, b_p, 0.3, 0.0005)[-1]
-    for kind in dev:
-        end = rk4_path(m_test, al, a_p, b_p, 0.3, 0.0005, kind)[-1]
-        dev[kind].append(np.linalg.norm(end - full_end))
-ratio_unmixed = dev["unmixed"][0] / dev["unmixed"][1]
-ratio_first = dev["first"][0] / dev["first"][1]
+
+# Trajectory error over 0.3 ns when the mixing is dropped or truncated
+def deviation(alpha, kind):
+    """Root-mean-square and end-point distance from the full equation."""
+    full_path = rk4_path(m_test, alpha, a_p, b_p, 0.3, 0.0005)
+    other = rk4_path(m_test, alpha, a_p, b_p, 0.3, 0.0005, kind)
+    distance = np.linalg.norm(other - full_path, axis=1)
+    return np.array([np.sqrt(np.mean(distance**2)), distance[-1]])
+
+
+AL_SMALL = 0.0002
+dev = {kind: [deviation(al, kind) for al in (AL_SMALL, AL_SMALL / 2)]
+       for kind in ("unmixed", "first")}
+ratio_unmixed, end_small = dev["unmixed"][0] / dev["unmixed"][1]
+ratio_first = dev["first"][0][0] / dev["first"][1][0]
+end_large = deviation(0.002, "unmixed")[1] / deviation(0.001, "unmixed")[1]
 assert abs(ratio_unmixed / 2 - 1) < 0.08
 assert abs(ratio_first / 4 - 1) < 0.08
+# At one instant the limit 2 is approached only as the damping decreases
+assert abs(end_small - 2) < abs(end_large - 2)
 
 # A current between the two thresholds: growth or decay of a small tilt
@@ -256,7 +265,9 @@
 print(f"observed RK4 order = {order:.2f}")
 for kind in ("unmixed", "first"):
-    print(f"deviation at 0.3 ns, {kind}: alpha 0.002 {dev[kind][0]:.3e}, "
-          f"0.001 {dev[kind][1]:.3e}")
-print(f"deviation ratios: unmixed {ratio_unmixed:.3f}, first {ratio_first:.3f}")
+    print(f"rms deviation over 0.3 ns, {kind}: alpha {AL_SMALL} "
+          f"{dev[kind][0][0]:.3e}, {AL_SMALL/2} {dev[kind][1][0]:.3e}")
+print(f"rms deviation ratios: unmixed {ratio_unmixed:.3f}, first {ratio_first:.3f}")
+print(f"end-point ratio, unmixed: alpha 0.002 to 0.001 {end_large:.3f}, "
+      f"{AL_SMALL} to {AL_SMALL/2} {end_small:.3f}")
 print(f"between thresholds: a = {a_mid*1e3:.3f} mT, b = {b_mid*1e3:.3f} mT")
 print(f"between thresholds: J = {current(a_mid)/MA:.2f} MA/cm2")
```

Output now:

```
gamma = 176.086 rad/(ns T)
Bk = 30 mT, Bd = 700 mT, alpha = 0.02
Ms = 1100 kA/m, thickness = 1.6 nm, theta = 0.12
cell = 150 x 60 nm, T = 300 K
Ta channel = 5 nm, resistivity = 200 uohm cm
oxide: 1.4 W/(m K), 1.6 MJ/(m3 K)
exchange stiffness = 15 pJ/m
largest explicit-implicit mismatch = 1.3e-15 T
Bk + Bd/2 = 380 mT
r = +2: a_c = -7.308 mT, unmixed -7.600 mT
r = +2: J_c = 32.57 MA/cm2, unmixed 33.87 MA/cm2
r = +2: threshold error if unmixed = +4.0 %
r = -2: a_c = -7.917 mT, unmixed -7.600 mT
r = -2: J_c = 35.28 MA/cm2, unmixed 33.87 MA/cm2
r = -2: threshold error if unmixed = -4.0 %
pulse (1.5 x threshold, r = +2): J = 48.85 MA/cm2
pulse Gilbert a = -10.962 mT, b = -21.923 mT
pulse explicit A = -11.395 mT, F = -21.695 mT
slope dA/dalpha = -21.923 mT, dF/dalpha = 10.962 mT
remainder ratio, alpha 0.02 to 0.01 = 3.999
RK4 error after 1 ns: 2 ps 6.15e-07, 1 ps 3.82e-08
observed RK4 order = 4.01
rms deviation over 0.3 ns, unmixed: alpha 0.0002 3.126e-04, 0.0001 1.582e-04
rms deviation over 0.3 ns, first: alpha 0.0002 9.551e-08, 0.0001 2.389e-08
rms deviation ratios: unmixed 1.976, first 3.997
end-point ratio, unmixed: alpha 0.002 to 0.001 1.406, 0.0002 to 0.0001 1.932
between thresholds: a = -7.448 mT, b = -14.896 mT
between thresholds: J = 33.19 MA/cm2
initial tilt = 0.002 rad, duration = 40 ns
tilt factor, full: 2.793, predicted 2.794
tilt factor, unmixed: 0.347, predicted 0.343
barrier = 1.165 eV, barrier/kT = 45.1
rms thermal in-plane angle = 0.105 rad
pulse, full: first m_y < 0 at 3.032 ns, m_y(15 ns) = -1.0000
pulse, unmixed: first m_y < 0 at 3.320 ns, m_y(15 ns) = -1.0000
Oersted field = 1.53 mT, relative to |b| = 7.0 %
heating up to first crossing, all heat into oxide = 99 K
heat diffusion length = 52 nm
barrier/kT at raised temperature = 33.9
domain-wall width = 95 nm
PASS
```
